# Spin-flip level and narrow emission of tetrahedral Cr4+ in SiC

## Two electrons in one doublet

Cr$^{4+}$ on a silicon site of SiC has two 3d electrons and four carbon neighbours. The $t_2$ orbitals $\xi=yz$, $\eta=zx$, $\zeta=xy$ point closer to the carbons than the $e$ orbitals $u=3z^2-r^2$, $v=x^2-y^2$, so $e$ lies lower, by $\Delta$.

Let $\Delta$ first be so large that both electrons stay in $e$. Write $ab$ for $a(1)b(2)$, and

$$(ab|cd)=\iint a b(\mathbf r_1)\,\frac{e^2}{4\pi\epsilon_0 r_{12}}\,c d(\mathbf r_2),\quad J_{ab}=(aa|bb),\quad K_{ab}=(ab|ab).$$

The triplet needs an antisymmetric orbital part, and there is one: $(uv-vu)/\sqrt2$, the level $^3A_2$, with energy $J_{uv}-K_{uv}$. The singlet $(uv+vu)/\sqrt2$ has energy $J_{uv}+K_{uv}$. With its partner $(uu-vv)/\sqrt2$ it forms $^1E$. The remaining singlet, $(uu+vv)/\sqrt2$, is $^1A_1$. Hence

$$E(^1E)-E(^3A_2)=2K_{uv}>0 .$$

The spin flips, but all these $^3A_2$ and $^1E$ states hold one electron in $u$ and one in $v$ on average. A one-electron operator $O$ therefore has the mean value $O_{uu}+O_{vv}$ in each. Between the two $^1E$ partners it gives $O_{uv}-O_{uv}=0$ for real symmetric $O$. To first order, a lattice distortion acting as a one-electron potential shifts both levels equally. This is the root of the narrow line. At finite $\Delta$ the $t_2$ orbitals enter.

The model is a pure d shell in $T_d$ symmetry, with spin-orbit coupling and the axial field of 4H-SiC added later. The result to be derived, measured from $^3A_2$, is

$$E=8B+2C+\frac d2-\sqrt{\frac{d^2}{4}+12B^2},\qquad d=2\Delta+B. \tag{1}$$

## The Coulomb integrals

Normalize the angular functions to unit mean square on the sphere: $u=\frac{\sqrt5}{2}(2z^2-x^2-y^2)$, $v=\frac{\sqrt{15}}2(x^2-y^2)$, $\zeta=\sqrt{15}\,xy$, and so on. Expand $1/r_{12}$ in Legendre polynomials. Products of two d functions contain ranks 0, 2 and 4, so

$$(ab|cd)=F^0p_0+\tfrac15F^2p_2+\tfrac19F^4p_4,$$

where $F^k$ are the radial integrals and $p_k$ is the overlap of the rank-$k$ parts of $ab$ and $cd$. Here $p_0=\delta_{ab}\delta_{cd}$. The rank-2 harmonics are the d functions themselves, so

$$p_2=\tfrac1{49}T_{ab,cd},\quad T_{ab,cd}=\sum_g\tau_{abg}\tau_{cdg},\quad \tau_{abg}=7\langle abg\rangle .$$

The averages $\langle x^2y^2z^2\rangle=\frac1{105}$, $\langle x^4y^2\rangle=\frac3{105}$, $\langle x^6\rangle=\frac{15}{105}$ give

$$\tau_{uuu}=2\sqrt5,\quad \tau_{uvv}=\tau_{u\zeta\zeta}=-2\sqrt5,\quad \tau_{u\xi\xi}=\tau_{u\eta\eta}=\sqrt5,$$
$$\tau_{v\eta\eta}=-\tau_{v\xi\xi}=\tau_{\xi\eta\zeta}=\sqrt{15}.$$

For instance, $\tau_{u\zeta\zeta}=7\cdot15\cdot\frac{\sqrt5}2\cdot\frac{2-3-3}{105}$. The others vanish by parity in a coordinate or by $x\leftrightarrow y$.

The sum $p_0+p_2+p_4=\langle abcd\rangle$ fixes $p_4$. A d function is a quadratic form with a traceless symmetric matrix. Its mean fourth power is a symmetric quartic in three eigenvalues whose sum is zero, hence a multiple of the squared norm squared. Since $\langle\zeta^4\rangle=225\cdot9/945=15/7$,

$$\langle abcd\rangle=\tfrac57(\delta_{ab}\delta_{cd}+\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc}).$$

Substituting $p_4$ and collecting terms,

$$(ab|cd)=A\,\delta_{ab}\delta_{cd}+C(\delta_{ab}\delta_{cd}+\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc})+\tfrac B5T_{ab,cd}, \tag{2}$$

$$A=F^0-\frac{F^4}9,\quad B=\frac{F^2}{49}-\frac{5F^4}{441},\quad C=\frac{35F^4}{441}.$$

These are the Racah parameters. Equation (2) gives

- $J_{aa}=A+4B+3C$ for each of the five orbitals;
- $J_{uv}=J_{u\zeta}=A-4B+C$, $J_{v\zeta}=A+4B+C$, $J_{\xi\eta}=A-2B+C$;
- $K_{uv}=K_{u\zeta}=4B+C$, $K_{u\xi}=K_{u\eta}=B+C$, $K_{v\zeta}=C$;
- $K_{v\xi}=K_{v\eta}=3B+C$, and $3B+C$ for each pair within $t_2$.

## First derivation: from the strong crystal field

The ground level has energy $J_{uv}-K_{uv}=A-8B$. It does not mix, because the triplets of $et_2$ are $T_1,T_2$ and that of $t_2^2$ is $T_1$.

Singlets of symmetry $E$ occur in $e^2$ and $t_2^2$, but not in $et_2$, since $E\times T_2=T_1+T_2$. Take matching partners

$$\Phi_e=\frac{uu-vv}{\sqrt2},\qquad \Phi_t=\frac{2\zeta\zeta-\xi\xi-\eta\eta}{\sqrt6}.$$

Because $\langle aa|bb\rangle=K_{ab}$, their energies are

$$J_{uu}-K_{uv}=A+2C,\qquad J_{\zeta\zeta}-K_{\xi\eta}+2\Delta=A+B+2C+2\Delta,$$

and their coupling is

$$\frac{2K_{u\zeta}-2K_{u\xi}-2K_{v\zeta}+2K_{v\xi}}{\sqrt{12}}=\frac{12B}{\sqrt{12}}=2\sqrt3B .$$

Subtracting $A-8B$ leaves

$$\begin{pmatrix}8B+2C&2\sqrt3B\\2\sqrt3B&8B+2C+d\end{pmatrix}, \tag{3}$$

whose lower eigenvalue is (1). The $t_2^2$ weight of the lower state is

$$s=\frac12\left(1-\frac{d}{\sqrt{d^2+48B^2}}\right). \tag{4}$$

Differentiating (1), with $\partial d/\partial\Delta=2$, gives $dE/d\Delta=2s$, the mean number of $t_2$ electrons. For $\Delta\gg B$, $E\simeq8B+2C-12B^2/d$ and $s\simeq12B^2/d^2$.

## Second derivation: from the free ion

Now start at $\Delta=0$, where $L$ is a good quantum number. The spatially symmetric states are $S,D,G$ and the antisymmetric ones are $P,F$. The symmetry $A_2$ occurs in $F$ and not in $P$, so $E(^3F)=A-8B$.

For $^1G$ put both electrons in $m=2$, with density $(vv+\zeta\zeta)/2$:

$$E(^1G)=\tfrac14(J_{vv}+J_{\zeta\zeta}+2J_{v\zeta})=A+4B+2C.$$

For $^1D$ use the trace of the three determinants with $M_L=2$, $M_S=0$. Two have $m=2,0$ and one has $m=1,1$; the terms present are $^3F,{}^1G,{}^1D$. The diagonal energies are $J_{20}=\frac12(J_{uv}+J_{u\zeta})=A-4B+C$ and $J_{11}=\frac14(J_{\xi\xi}+J_{\eta\eta}+2J_{\xi\eta})=A+B+2C$. Hence

$$E(^1D)=2J_{20}+J_{11}-E(^3F)-E(^1G)=A-3B+2C .$$

Next comes the action of the crystal field $\Delta N$, where $N$ counts $t_2$ electrons. Since $\tau_{abg}$ is rotationally invariant, $\sum_{ab}\tau_{uab}\,ab$ transforms as $u$ and is the $^1D$ partner required:

$$uu-vv-\zeta\zeta+\tfrac12(\xi\xi+\eta\eta)=\sqrt2\,\Phi_e-\tfrac{\sqrt6}{2}\Phi_t .$$

Its squared norm is $2+\frac32=\frac72$, so

$$|D\rangle=\sqrt{\tfrac47}\Phi_e-\sqrt{\tfrac37}\Phi_t,\qquad |G\rangle=\sqrt{\tfrac37}\Phi_e+\sqrt{\tfrac47}\Phi_t .$$

With $N\Phi_e=0$ and $N\Phi_t=2\Phi_t$, the matrix measured from $^3A_2$, which has no $t_2$ electron, is

$$\begin{pmatrix}5B+2C+\frac67\Delta&-\frac{4\sqrt3}{7}\Delta\\-\frac{4\sqrt3}{7}\Delta&12B+2C+\frac87\Delta\end{pmatrix}.$$

Half its trace is $\frac{17}2B+2C+\Delta=8B+2C+\frac d2$. The square of half the splitting is

$$\left(\frac{7B}2+\frac\Delta7\right)^2+\frac{48\Delta^2}{49}=\Delta^2+B\Delta+\frac{49B^2}{4}=\frac{d^2}4+12B^2,$$

which is (1) again. At $\Delta=0$, (4) gives $s=\frac12(1-\frac17)=\frac37$, the $t_2^2$ weight found here for $^1D$.

## What each derivation assumes

Both use the complete two-state space, so they agree for every $\Delta$. They differ when truncated and when the orbitals are covalent. For $B=0.070$, $C=0.315$, $\Delta=1.5$ eV, the first diagonal element of (3) gives $0.56+0.63=1.190$ eV against the full 1.171 eV. The $^1D$ element gives $0.35+0.63+1.29=2.27$ eV. The crystal field is too strong for a free-ion term to be a usable starting state.

The free-ion route needs all five orbitals to share one radial function. The strong-field starting value $2K_{uv}$ does not: it needs a symmetry-related real pair $u,v$, whose shape may include carbon orbitals. In (1), such bonding is represented by reduced $B$ and $C$, which is an approximation.

## When the singlet comes first

The triplet built from $u\zeta$ has symmetry $^3T_2$, and its Coulomb energy is $J_{u\zeta}-K_{u\zeta}=A-8B$. It lies at $\Delta$ above the ground level and has no partner to mix with. The $^3T_1$ states start at $J_{v\zeta}-K_{v\zeta}+\Delta=A+4B+\Delta$ and $J_{\xi\eta}-K_{\xi\eta}+2\Delta=A-5B+2\Delta$. Their coupling $w$ must reproduce $^3F$ at $\Delta=0$: $w^2=(12B)(3B)$, so $|w|=6B$. Both $^3T_1$ levels lie above $^3T_2$, because $12B(\Delta+3B)-36B^2=12B\Delta>0$.

Setting $E=\Delta$ in (1) gives $\sqrt{(\Delta+B/2)^2+12B^2}=8.5B+2C$, so the levels cross at

$$\Delta_c=-\frac B2+\sqrt{(8.5B+2C)^2-12B^2}. \tag{5}$$

For $\Delta>\Delta_c$, $^1E$ lies below $^3T_2$; below $\Delta_c$ the order is reversed. The singlet is thus the first excited level under a condition, not for every tetrahedral Cr$^{4+}$ ion. In the example $\Delta_c=1.166$ eV. Diagonalizing all 45 two-electron states with the example's parameters gives $^1E$ as the lowest singlet, at the energy of (1).

## Phonon coupling

**Breathing mode.** Let each bond lengthen by $q/2$, and assume $\Delta\propto R^{-5}$, the point-ion law. The force on $^3T_2$ relative to the ground level has magnitude $F_q=5\Delta/2R$. With $q=x_0(a+a^\dagger)$ and $x_0=\sqrt{\hbar/2M\omega}$, the excited-state oscillator is $\hbar\omega a^\dagger a+F_qx_0(a+a^\dagger)$, up to the sign of $q$. Its ground state obeys $a\psi=-\alpha\psi$ with $\alpha=F_qx_0/\hbar\omega$, so its weights on the ground-level phonon states are $e^{-S}S^n/n!$, $S=\alpha^2$. The zero-phonon fraction is $e^{-S}$ and the rms width is $\hbar\omega\sqrt S$.

For $R=1.90$ Å, $\hbar\omega=75$ meV and $M=12$ u, $x_0=0.0482$ Å and $F_q=5(1.5)/3.8=1.974$ eV/Å. Then

$$S(^3T_2)=\left(\frac{1.974\times0.0482}{0.075}\right)^2=1.61 .$$

From this mode alone, that band has a zero-phonon fraction of 0.20 and an rms width of 95 meV. Distortions of $t_2$ type, and in general of $e$ type, left out here, also couple linearly to $^3T_2$. For $^1E$, without spin-orbit coupling, the force is multiplied by $2s=0.0122$, and $S$ falls to $2.4\times10^{-4}$.

So small a value exposes what was neglected: $B$ and $C$ also change with bond length. If this change is taken to scale the whole spin-flip energy in proportion to $R$, and the effect of $\Delta\propto R^{-5}$ is added, the force is $(1.171-0.0122\times7.5)/3.8=0.284$ eV/Å and $S=0.033$. Scaling $B$ and $C$ alone would remove a further $2s\Delta=0.018$ eV from the bracket, about 2% of the force. The assumed change of $B$ and $C$ thus outweighs that of $\Delta$.

**Jahn-Teller mode.** Let an $e$-type distortion shift $u$ by $+1$ and $v$ by $-1$, in units of $F_eq$. It sends $uu-vv$ to $2(uu+vv)$: the linear coupling inside $^1E(e^2)$ cancels, and a coupling 2 to $^1A_1$ remains. A quadrupole field of this form shifts $\zeta$ by $-1$ and $\xi,\eta$ by $+\frac12$, so $\Phi_t$ has mean $\frac46(-2)+\frac26(1)=-1$, and its partner $+1$. For this quadrupole form the linear coupling of the true $^1E$ is therefore $\pm s$, and that of $^3T_2$ vanishes. Symmetry does not fix the form: the rank-4 part of a point-ion distortion shifts $\zeta$ by $+\frac43$ and $\xi,\eta$ by $-\frac23$, which gives $^1E$ a coupling of magnitude $\frac43s$ and the $u\zeta$ state of $^3T_2$ a coupling $\frac73$.

The $^1A_1$ energies before mixing, from $^3A_2$, are $J_{uu}+K_{uv}+8B=16B+4C$ and $J_{\zeta\zeta}+2K_{\xi\eta}+2\Delta+8B=2\Delta+18B+5C$. Their coupling is the sum of the six $e$–$t_2$ exchange integrals over $\sqrt6$, or $\sqrt6(2B+C)$. The lower level is at 2.052 eV, a gap $G=0.881$ eV above $^1E$, and mixing reduces the coupling from 2 to $m=1.881$.

For weak coupling, write $f=F_ex_0$. The state passes through $^1A_1$ plus one phonon and returns to $^1E$ with two, either both in one mode (matrix element $\sqrt2$) or one in each (1). Adding the direct one-phonon admixture in the two modes,

$$\text{phonon share}\simeq3\left[\frac{m^2f^2}{(G+\hbar\omega)\,2\hbar\omega}\right]^2+2\left(\frac{sf}{\hbar\omega}\right)^2 .$$

At an assumed $F_e=1$ eV/Å this gives about 0.010, while diagonalizing the electron-phonon problem restricted to $^1E$ and the lower $^1A_1$ gives 0.017. Higher orders are not small at that force. Multiplying the two losses as independent gives $e^{-0.033}(1-0.017)=0.95$. This is a Condon estimate: it takes the transition dipole as independent of the distortion. The dipole is borrowed through spin-orbit coupling (next section) and does change with distortion. Coupling all 45 states, with spin-orbit coupling, to one mode at a time puts about 0.19 of the dipole strength in sidebands for the $e$ mode. For the breathing mode the share is 0.036 with $\Delta$ alone and below 0.001 with the assumed change of $B$ and $C$, where the two effects nearly cancel. With these parameters the zero-phonon fraction of the emitted light is thus about 0.8.

## Why the line is also slow

Electric dipole light does not flip a spin; spin-orbit coupling $\zeta_{so}\sum_i\mathbf l_i\cdot\mathbf s_i$ must help. Acting on $e$ orbitals, $\mathbf l$ gives only $t_2$ orbitals, so it does not connect $^3A_2$ with $^1E$. It connects $^1E$ with triplets of $et_2$.

On the spin singlet $\chi$, $s_{2k}\chi=-s_{1k}\chi$, and $s_{1k}\chi$ is half a normalized triplet state. For $k=z$, $l_zu=0$ and $l_zv=2i\zeta$ up to phase. Thus $l_{1z}-l_{2z}$ takes $(uu-vv)/\sqrt2$ into the normalized $v\zeta$ state ($^3T_1$) and $(uv+vu)/\sqrt2$ into the $u\zeta$ state ($^3T_2$), each with amplitude of magnitude 2. Summed over the three axes, each triplet receives squared amplitude 12 from the two $^1E$ partners, or 6 per partner by symmetry. With the spin factor $\frac14$, the squared coupling to each triplet is $\frac32\zeta_{so}^2$. The leading triplet weight in $^1E$, with $t_2^2$ parts neglected, is

$$\frac32\zeta_{so}^2\left[\frac1{(\Delta-E)^2}+\frac1{(E_{T_1}-E)^2}\right].$$

For $\zeta_{so}=0.025$ eV and $E_{T_1}=2.170$ eV this is $9.4\times10^{-4}(9.24+1.00)=0.0096$; the full matrix gives 0.0097. The admixed $^3T_2$ raises the slope $dE/d\Delta$ from 0.012 to 0.021, still small beside 1.

The dipole operator has symmetry $T_2$. It connects $^3A_2$ to $^3T_1$ but not to $^3T_2$, since $A_2\times T_2=T_1$. The line borrows strength from $^3T_1$ mixed into $^1E$ and from $^1T_2$ mixed into $^3A_2$. An effective quadrupole-form dipole with one-electron element $d_0$, allowed because the site lacks inversion, gives $9.6\times10^{-4}d_0^2$ and $1.1\times10^{-4}d_0^2$ for the separate routes, but $4.2\times10^{-4}d_0^2$ for both. Since $(\sqrt{9.6}-\sqrt{1.1})^2\simeq4.2$, the amplitudes oppose each other. The full matrix gives $D^2=5.5\times10^{-4}d_0^2$.

With $\Gamma=n\omega_0^3D^2/(3\pi\epsilon_0\hbar c^3)$, where $\omega_0$ is the line's angular frequency, an assumed $d_0=0.2\,e$Å and $n=2.6$, the electric-dipole lifetime is about 2.9 ms, and it scales as $d_0^{-2}$. Magnetic-dipole emission adds about 5% to the rate, independent of $d_0$, and brings the lifetime to 2.8 ms. The lifetime width of 55 Hz is not what makes the spectrum narrow compared with a phonon band: that follows from the nearly unchanged orbital occupation. A slow transition between different configurations would still be broad.

## The model beside real 4H-SiC

The parameters are round values chosen for the regime of Cr$^{4+}$ in 4H-SiC, whose lines lie roughly near 1.1 µm. With spin-orbit coupling the model gives 1.168 eV, or 1061 nm; this agreement reflects the choice of $B$ and $C$. Reported zero-phonon fractions are roughly 0.7, below the Condon estimate of 0.95 and nearer the value of about 0.8 found when the borrowed dipole is allowed to vary with distortion. That value rests on the assumed forces, and the model omits $t_2$ modes and the continuum of bulk phonons. Reported lifetimes are roughly 0.1 ms, far shorter than 2.9 ms. The usual local-field factor $[(n^2+2)/3]^2\simeq8.5$, if applicable, would give about 0.3 ms; $d_0$ is also uncertain, and nonradiative decay is left out.

The real site is axial. An assumed trigonal field of quadrupole form, which splits $t_2$ by 50 meV and also mixes $t_2$ with $e$, gives a ground-state zero-field splitting of 3.0 GHz and moves the line by $-0.13$ meV, while $^1E$ stays a doublet. Without the mixing these values would be about 1.2 GHz and $-0.01$ meV, so the $t_2$ splitting alone does not fix them. Uneven strain broadens the line of an ensemble: a 1% rise of $\Delta$ at fixed $B$ and $C$ moves it by $0.021\times15\simeq0.3$ meV. If the rise comes from bonds 0.2% shorter, the change of $B$ and $C$ assumed above outweighs this, and the line moves by about $-2$ meV.

Relaxation along the breathing mode lowers $^3T_2$ by $S\hbar\omega=0.121$ eV, leaving it 0.208 eV above the unrelaxed $^1E$ energy. The ordering condition is therefore stricter than (5). At 295 K the equilibrium population ratio is $\frac92e^{-0.208\,\mathrm{eV}/k_BT}\simeq1.2\times10^{-3}$, with equal phonon frequencies assumed and only the breathing relaxation counted; relaxation of $^3T_2$ along $e$ or $t_2$ modes would narrow the gap and raise the ratio. A smaller $\Delta$ would raise it and bring in the broad $^3T_2$ emission. The numerical output lists the remaining values.

## Computed values

```
Racah B: 0.070 eV
Racah C: 0.315 eV
Crystal field Delta: 1.50 eV
Spin-orbit constant zeta: 0.025 eV
Bond length: 1.90 angstrom
Exponent of Delta with bond length: 5
Phonon energy: 75 meV
Moving mass: 12 u
Pure e^2 spin-flip energy 8B+2C: 1.1900 eV
1E energy: 1.1710 eV
1E wavelength (vacuum): 1059 nm
3T2 energy (vertical): 1.5000 eV
Lower 3T1 energy: 2.1703 eV
Upper 3T1 energy: 3.3797 eV
Lower 1A1 energy: 2.0517 eV
Critical Delta_c: 1.1658 eV
t2^2 weight s of 1E: 0.00612
dE/dDelta of 1E, formula 2s: 0.01225
dE/dDelta of 1E, finite difference: 0.01225
dE/dDelta of 1E with spin-orbit: 0.02139
Zero-point amplitude x0: 0.0482 angstrom
Breathing force on 3T2: 1.974 eV/angstrom
Huang-Rhys factor 3T2: 1.608
3T2 relaxation energy: 0.121 eV
3T2 rms phonon width at 0 K: 95 meV
3T2 zero-phonon weight exp(-S): 0.200
Huang-Rhys factor 1E, Delta only: 2.41e-04
Assumed exponent of B, C with bond length: 1
Huang-Rhys factor 1E with B, C change: 0.0333
Assumed e-mode force, one e electron: 1.0 eV/angstrom
1E-1A1 coupling (one e electron = 1): 1.881
1E-1A1 gap: 0.881 eV
Phonon share from e mode: 0.0174
Zero-phonon fraction of 1E line, model: 0.950
Triplet weight in 1E, leading formula: 0.00960
Triplet weight in 1E, full matrix: 0.00972
1E line with spin-orbit: 1.1681 eV
1E line with spin-orbit, wavelength: 1061 nm
Assumed one-electron dipole d0: 0.2 e angstrom
Refractive index (rough): 2.6
3T1 strength per state, both levels: 1.000 d0^2
Borrowed strength, route triplet: 9.62e-04 d0^2
Borrowed strength, route singlet: 1.09e-04 d0^2
Borrowed strength, route both: 4.24e-04 d0^2
Spin-flip strength, full matrix: 5.45e-04 d0^2
Radiative lifetime: 2915 us
Natural linewidth: 55 Hz
Assumed trigonal t2 splitting: 50 meV
Zero-field splitting D of 3A2: 3.00 GHz
Line shift by trigonal field: -0.130 meV
Temperature: 295 K
Relaxed 3T2 above 1E: 0.208 eV
Thermal population ratio 3T2/1E: 1.2e-03
```
